# Cooling of a Silicon Carbide Nanosphere beside a Cold Twin: test program

```python
"""
Cooling time of a SiC nanosphere beside an equal, colder sphere in vacuum.

Result under test:
  tau = heat_capacity / G
  G   = kB * E(x0) * (gamma/2) * [ CL/(1+CL) + 2*CT/(1+CT) ]
  CL  = (2 (R/d)^3 F/(w0 gamma))^2,   CT = ((R/d)^3 F/(w0 gamma))^2
R radius, d centre distance, gamma phonon damping rate, w0 dipole resonance of
the sphere, F its strength in a = (eps-1)/(eps+2) = a_inf + F/(w0^2-w^2-i gamma w),
x0 = hbar w0/(kB T), E(x) = ((x/2)/sinh(x/2))^2.
Frequencies called nu are wavenumbers in 1/cm; all else is SI unless named.
"""
import numpy as np
from math import factorial, pi, sqrt, exp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import minimize_scalar
from scipy.special import lpmv

kB, hbar, c0 = const.k, const.hbar, const.c
TO_RATE = 2 * pi * c0 * 100.0          # 1/cm -> rad/s

# ---- inputs: rough typical values for SiC, round geometry ----
nu_T, nu_L, damping, eps_inf = 795.0, 970.0, 5.0, 6.7
c_vol = 2.2e6                          # J/(m^3 K)
R, ratio = 50e-9, 4.0                  # radius, d/R
T_cold, T_hot = 300.0, 400.0
d = ratio * R

nu = np.arange(5.0, 3000.0, 0.5)       # spectral grid
d_omega = 0.5 * TO_RATE


def permittivity(v, g=damping):
    return eps_inf * (nu_L**2 - v**2 - 1j*g*v) / (nu_T**2 - v**2 - 1j*g*v)


def multipole_response(l, v, g=damping):
    e = permittivity(v, g)
    return l * (e - 1) / (l * e + l + 1)


def einstein(x):
    return (0.5 * x / np.sinh(0.5 * x))**2


def bose(v, T):
    return 1 / np.expm1(hbar * TO_RATE * v / (kB * T))


def thermal_weight(v, T):
    return kB * einstein(hbar * TO_RATE * v / (kB * T))


# ---- the sphere resonance, checked against the permittivity ----
nu0 = sqrt((eps_inf * nu_L**2 + 2 * nu_T**2) / (eps_inf + 2))
F = 3 * eps_inf * (nu_L**2 - nu_T**2) / (eps_inf + 2)**2
a_inf = (eps_inf - 1) / (eps_inf + 2)
a_grid = multipole_response(1, nu)
lorentz = a_inf + F / (nu0**2 - nu**2 - 1j * damping * nu)
assert np.max(np.abs(a_grid - lorentz)) < 1e-9


def cooperativities(s, g=damping):
    q = F / (nu0 * g)
    return (2 * q / s**3)**2, (q / s**3)**2


def channel_sum(s, g=damping):
    cl, ct = cooperativities(s, g)
    return cl / (1 + cl) + 2 * ct / (1 + ct)


def G_formula(s, g=damping, T=T_cold):
    return thermal_weight(nu0, T) * 0.5 * g * TO_RATE * channel_sum(s, g)


def transmission(a, g_couple):
    return 4 * g_couple**2 * a.imag**2 / np.abs(1 - (a * g_couple)**2)**2


def dipole_transmission(s, g=damping):
    a = multipole_response(1, nu, g)
    return transmission(a, 2 / s**3) + 2 * transmission(a, 1 / s**3)


def spectral_power(trans, T1, T2):
    energy = hbar * TO_RATE * nu * (bose(nu, T1) - bose(nu, T2))
    return np.sum(energy * trans) * d_omega / (2 * pi)


def G_spectral(trans, T=T_cold):
    return np.sum(thermal_weight(nu, T) * trans) * d_omega / (2 * pi)


# ---- heat flow of two coupled Langevin oscillators (kB = 1, w0 = 1) ----
for g_osc, K in [(0.1, 0.03), (0.1, 0.1), (0.08, 0.25)]:
    t1, t2 = 1.7, 0.6
    drift = np.array([[0, 0, 1, 0], [0, 0, 0, 1],
                      [-1, K, -g_osc, 0], [K, -1, 0, -g_osc]], float)
    noise = np.diag([0, 0, 2 * g_osc * t1, 2 * g_osc * t2])
    cov = solve_continuous_lyapunov(drift, -noise)
    flow_moments = K * cov[0, 3]
    flow_formula = (t1 - t2) * 0.5 * g_osc * K**2 / (K**2 + g_osc**2)

    def integrand(w):
        return transmission(np.array(1 / (1 - w*w - 1j*g_osc*w)), K) / (2*pi)
    flow_spectrum = (t1 - t2) * (quad(integrand, 0, 2, limit=400)[0]
                                 + quad(integrand, 2, np.inf, limit=400)[0])
    assert abs(flow_moments / flow_formula - 1) < 1e-8
    assert abs(flow_spectrum / flow_formula - 1) < 1e-6

# ---- conductance: finite difference of full spectral power vs formula ----
trans_dip = dipole_transmission(ratio)
G = G_formula(ratio)
G_diff = spectral_power(trans_dip, T_cold + 0.5, T_cold - 0.5)
for s in (3.0, 4.0, 6.0, 8.0):
    tr = dipole_transmission(s)
    finite = spectral_power(tr, T_cold + 0.5, T_cold - 0.5)
    # remaining difference: background polarizability and line width
    assert abs(finite / G_formula(s) - 1) < 0.02, (s, finite, G_formula(s))

# weak coupling: inverse sixth power of distance
far_ratio = G_spectral(dipole_transmission(12.)) / G_spectral(dipole_transmission(15.))
assert abs(far_ratio / (15 / 12)**6 - 1) < 0.01

# damping that maximises the longitudinal channel
g_best_formula = 2 / ratio**3 * F / nu0


def minus_longitudinal(g):
    return -1e12 * G_spectral(transmission(multipole_response(1, nu, g), 2/ratio**3))


g_best = minimize_scalar(minus_longitudinal, bounds=(1.5, 8.0), method="bounded").x
assert abs(g_best / g_best_formula - 1) < 0.05

# ---- cooling time ----
heat_cap = c_vol * 4 * pi * R**3 / 3
tau = heat_cap / G
tau_floor = heat_cap / (1.5 * damping * TO_RATE * thermal_weight(nu0, T_cold))
rates = np.linalg.eigvalsh(G / heat_cap * np.array([[-1., 1.], [1., -1.]]))
tau_free = -1 / rates[0]
assert abs(tau_free / (tau / 2) - 1) < 1e-9


def debye_shape(T, theta=1200.0):
    f = quad(lambda x: x**2 * einstein(x), 1e-9, theta / T)[0]
    return 3 * (T / theta)**3 * f


def line_power(T):
    return (0.5 * damping * TO_RATE * channel_sum(ratio) * hbar * TO_RATE * nu0
            * (bose(nu0, T) - bose(nu0, T_cold)))


T_end = T_cold + (T_hot - T_cold) / exp(1)
t_large = heat_cap * quad(lambda T: 1 / line_power(T), T_end, T_hot)[0]
t_debye = heat_cap * quad(lambda T: debye_shape(T) / debye_shape(T_cold)
                          / line_power(T), T_end, T_hot)[0]
ode = solve_ivp(lambda t, y: [-spectral_power(trans_dip, y[0], T_cold) / heat_cap],
                (0, t_large), [T_hot], rtol=1e-8, atol=1e-8)
T_reached = ode.y[0, -1]
assert abs(T_reached - T_end) < 1.0


# ---- higher multipoles: electrostatic two-sphere transfer ----
def coupling(l, k, m):
    return factorial(l + k) / sqrt(factorial(l + m) * factorial(l - m)
                                   * factorial(k + m) * factorial(k - m))


def racah(l, m, cos_t):
    return sqrt(factorial(l - m) / factorial(l + m)) * lpmv(m, l, cos_t)


# translation of a multipole potential, direct value vs re-expansion (d = 1)
rho, z = 0.12, 0.15
r_far, r_near = np.hypot(rho, 1 + z), np.hypot(rho, z)
for l, m in [(1, 0), (1, 1), (2, 1), (3, 2)]:
    direct = racah(l, m, (1 + z) / r_far) / r_far**(l + 1)
    series = sum((-1)**(k + m) * coupling(l, k, m) * r_near**k
                 * racah(k, m, z / r_near) for k in range(m, 40))
    assert abs(series / direct - 1) < 1e-8


def multipole_transmission(s, lmax):
    total = np.zeros_like(nu)
    resp = {l: multipole_response(l, nu) for l in range(1, lmax + 1)}
    for m in range(lmax + 1):
        ls = range(max(m, 1), lmax + 1)
        K = np.array([[coupling(l, k, m) / s**(l + k + 1) for k in ls] for l in ls])
        A = np.array([resp[l] for l in ls]).T
        AK = A[:, :, None] * K[None]
        M = np.linalg.inv(np.eye(len(K))[None] - AK @ AK)
        field = K[None] @ M
        part = 4 * np.einsum("ni,nij,nj->n", A.imag, np.abs(field)**2, A.imag)
        total += part * (1 if m == 0 else 2)
    return total


distances = (3.0, 4.0, 5.0, 6.0, 8.0)
G_multi = {s: G_spectral(multipole_transmission(s, 8)) for s in distances}
for s in (3.0, 4.0):
    assert abs(G_spectral(multipole_transmission(s, 6)) / G_multi[s] - 1) < 0.01
excess = {s: G_multi[s] / G_spectral(dipole_transmission(s)) - 1 for s in distances}
assert excess[4.0] > excess[6.0] > excess[8.0] > 0
assert excess[8.0] < 0.05 and excess[4.0] < 0.25

# ---- retardation and radiation damping in the dipole model ----
k = 2 * pi * 100 * nu
rad = 2 / 3 * (k * R)**3
a_dressed = a_grid / (1 - 1j * rad * a_grid)
absorb = a_dressed.imag - rad * np.abs(a_dressed)**2
kd = k * d
g_long = 2 * (1 - 1j * kd) * np.exp(1j * kd) / ratio**3
g_tran = (-1 + 1j * kd + kd**2) * np.exp(1j * kd) / ratio**3
trans_ret = sum(n * 4 * absorb**2 * np.abs(g)**2 / np.abs(1 - (a_dressed*g)**2)**2
                for n, g in ((1, g_long), (2, g_tran)))
retard_change = G_spectral(trans_ret) / G_spectral(trans_dip) - 1
assert abs(retard_change) < 0.05


# ---- thermal emission to surroundings at the same base temperature ----
def G_emission(cross_section):
    dB = (TO_RATE * nu)**2 * thermal_weight(nu, T_cold) / (4 * pi**3 * c0**2)
    return np.sum(4 * pi * cross_section * dB) * d_omega


black = G_emission(pi * R**2)
assert abs(black / (4*pi*R**2 * 4*const.Stefan_Boltzmann*T_cold**3) - 1) < 0.005
G_far = G_emission(4 * pi * k * R**3 * a_grid.imag)
k0 = 2 * pi * 100 * nu0
G_far_line = thermal_weight(nu0, T_cold) * 2 * (k0 * R)**3 * F / nu0 * TO_RATE
assert abs(G_far / G_far_line - 1) < 0.1

# ---- gas, support, interior ----
top = quad(lambda v: 0.5 * v**5 * exp(-v*v/2), 0, 40)[0]
bottom = quad(lambda v: v**3 * exp(-v*v/2), 0, 40)[0]
energy_per_hit = top / bottom + 1.0     # translation + two rotations, units kB T
assert abs(energy_per_hit - 3) < 1e-7
m_N2 = 28 * const.atomic_mass
G_gas_per_Pa = (4*pi*R**2 * energy_per_hit * kB / sqrt(2*pi*m_N2*kB*T_cold))
p_equal = G / G_gas_per_Pa
kappa_contact, r_contact, kappa_inside = 1.0, 1e-9, 10.0
G_contact = 2 * kappa_contact * r_contact
t_inside = R**2 * c_vol / kappa_inside
assert t_inside < 1e-3 * tau and G_contact > 100 * G

# ---- output ----
CL, CT = cooperativities(ratio)
x0 = hbar * TO_RATE * nu0 / (kB * T_cold)
print("INPUTS (material values rough)")
print(f"radius R = {R*1e9:.0f} nm, centre distance d = {d*1e9:.0f} nm")
print(f"nu_T = {nu_T:.0f}, nu_L = {nu_L:.0f}, damping = {damping:.1f} 1/cm")
print(f"eps_inf = {eps_inf}, heat capacity = {c_vol/1e6:.1f} J/(cm^3 K)")
print(f"twin temperature = {T_cold:.0f} K")
print("ESTIMATE")
print(f"sphere resonance nu0 = {nu0:.1f} 1/cm")
print(f"strength F = {F:.0f} 1/cm^2, F/nu0 = {F/nu0:.2f} 1/cm")
print(f"peak response F/(nu0 damping) = {F/(nu0*damping):.2f}")
print(f"background a_inf = {a_inf:.3f}")
print(f"C_L = {CL:.4f}, C_T = {CT:.4f}")
print(f"channel sum S = {channel_sum(ratio):.4f}")
print(f"weak-coupling sum C_L+2C_T = {CL+2*CT:.4f}")
print(f"x0 = {x0:.3f}, E(x0) = {einstein(x0):.4f}")
print(f"damping rate gamma = {damping*TO_RATE:.3e} 1/s")
print(f"conductance G, formula = {G:.3e} W/K")
print(f"conductance G, full dipole spectrum = {G_diff:.3e} W/K")
print(f"sphere heat capacity = {heat_cap:.3e} J/K")
print(f"cooling time tau = {tau*1e3:.3f} ms")
print(f"tau with free equal twin = {tau_free*1e3:.3f} ms")
print(f"tau at saturation of the dipole formula = {tau_floor*1e3:.3f} ms")
print(f"best damping, longitudinal: formula {g_best_formula:.2f} 1/cm")
print(f"best damping, longitudinal: spectrum {g_best:.2f} 1/cm")
print("DISTANCE TABLE: d/R, tau formula, tau weak, tau multipole (ms)")
for s in distances:
    cl, ct = cooperativities(s)
    weak = heat_cap / (G_formula(s) / channel_sum(s) * (cl + 2 * ct))
    print(f"{s:.0f}  {heat_cap/G_formula(s)*1e3:.3f}  {weak*1e3:.3f}  "
          f"{heat_cap/G_multi[s]*1e3:.3f}")
print("LARGE EXCESS")
print(f"start {T_hot:.0f} K, end {T_end:.1f} K: time = {t_large*1e3:.3f} ms")
print(f"full-spectrum temperature at that time = {T_reached:.2f} K")
print(f"same with Debye-shaped heat capacity (1200 K) = {t_debye*1e3:.3f} ms")
print("NEGLECTED EFFECTS")
print(f"higher multipoles change G by {100*excess[ratio]:+.1f} %")
print(f"k0 d = {k0*d:.3f}; retardation changes G by {100*retard_change:+.2f} %")
print(f"emission to surroundings = {G_far:.2e} W/K = {100*G_far/G:.2f} % of G")
print(f"tau with doubled damping = {heat_cap/G_formula(ratio, 2*damping)*1e3:.3f} ms")
print(f"interior time R^2 c/kappa (10 W/(m K)) = {t_inside*1e9:.2f} ns")
print(f"N2 pressure where gas conducts as much as G = {p_equal:.1f} Pa")
print(f"support contact (1 nm, 1 W/(m K)) = {G_contact:.1e} W/K")
print(f"support contact / G = {G_contact/G:.0f}")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (material values rough)
radius R = 50 nm, centre distance d = 200 nm
nu_T = 795, nu_L = 970, damping = 5.0 1/cm
eps_inf = 6.7, heat capacity = 2.2 J/(cm^3 K)
twin temperature = 300 K
ESTIMATE
sphere resonance nu0 = 932.7 1/cm
strength F = 82024 1/cm^2, F/nu0 = 87.94 1/cm
peak response F/(nu0 damping) = 17.59
background a_inf = 0.655
C_L = 0.3021, C_T = 0.0755
channel sum S = 0.3725
weak-coupling sum C_L+2C_T = 0.4532
x0 = 4.473, E(x0) = 0.2336
damping rate gamma = 9.418e+11 1/s
conductance G, formula = 5.658e-13 W/K
conductance G, full dipole spectrum = 5.661e-13 W/K
sphere heat capacity = 1.152e-15 J/K
cooling time tau = 2.036 ms
tau with free equal twin = 1.018 ms
tau at saturation of the dipole formula = 0.253 ms
best damping, longitudinal: formula 2.75 1/cm
best damping, longitudinal: spectrum 2.75 1/cm
DISTANCE TABLE: d/R, tau formula, tau weak, tau multipole (ms)
3  0.619  0.298  0.388
4  2.036  1.673  1.755
5  6.758  6.383  6.269
6  19.438  19.060  18.548
8  107.472  107.093  104.933
LARGE EXCESS
start 400 K, end 336.8 K: time = 1.613 ms
full-spectrum temperature at that time = 336.77 K
same with Debye-shaped heat capacity (1200 K) = 1.955 ms
NEGLECTED EFFECTS
higher multipoles change G by +15.9 %
k0 d = 0.117; retardation changes G by +0.10 %
emission to surroundings = 2.68e-15 W/K = 0.47 % of G
tau with doubled damping = 3.534 ms
interior time R^2 c/kappa (10 W/(m K)) = 0.55 ns
N2 pressure where gas conducts as much as G = 15.1 Pa
support contact (1 nm, 1 W/(m K)) = 2.0e-09 W/K
support contact / G = 3535
ALL CHECKS PASSED
```
